# Dividing Devices Between Two Stress Voltages for Breakdown Lifetime Projection: a program that tests the result

```python
"""Optimal sharing of N devices between two breakdown stress voltages.

Result under test: if ln(lifetime) is linear in ln(voltage) with equal scatter,
the variance of the log lifetime extrapolated to V0 < V1 < V2 is least for
    n1/n2 = ln(V2/V0) / ln(V1/V0),
and the same split is best for every Weibull quantile fitted by maximum
likelihood with a common unknown shape (large samples).
Symbols: n1, n2 devices at V1, V2; r = ln(V/V0); a, b weights of the two
group means in the extrapolation; beta Weibull shape; eta characteristic life
(63.2 % failed); z = ln(-ln(1-F)) for failed fraction F; s scatter of ln(t).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
EULER = np.euler_gamma


def weights(r1, r2):
    return r2 / (r2 - r1), r1 / (r2 - r1)


def best_fraction(r1, r2):
    return r2 / (r1 + r2)


def design_variance(n1, n2, r1, r2, s1=1.0, s2=1.0):
    """Variance at r = 0 from the (weighted) least-squares normal matrix."""
    p1, p2 = n1 / s1**2, n2 / s2**2
    normal = np.array([[p1 + p2, p1 * r1 + p2 * r2],
                       [p1 * r1 + p2 * r2, p1 * r1**2 + p2 * r2**2]])
    return np.linalg.inv(normal)[0, 0]


def extrapolate(y1, y2, x1, x2, x0):
    return y1 + (y2 - y1) * (x0 - x1) / (x2 - x1)


# ---- allocation, penalty and integer rule against the design matrix ----
for _ in range(40):
    r1 = rng.uniform(0.1, 0.8)
    r2 = r1 + rng.uniform(0.1, 0.8)
    a, b = weights(r1, r2)
    found = minimize_scalar(lambda f: design_variance(f, 1 - f, r1, r2),
                            bounds=(0.01, 0.99), method="bounded",
                            options={"xatol": 1e-9})
    f_star = best_fraction(r1, r2)
    assert abs(found.x - f_star) < 1e-5
    assert abs(found.fun / (a + b)**2 - 1) < 1e-8
    f = rng.uniform(0.1, 0.9)
    penalty = design_variance(f, 1 - f, r1, r2) / found.fun - 1
    assert abs(penalty - (f - f_star)**2 / (f * (1 - f))) < 1e-7
    total = int(rng.integers(4, 90))
    every = [design_variance(k, total - k, r1, r2) for k in range(1, total)]
    near = {min(max(int(g(total * f_star)), 1), total - 1)
            for g in (np.floor, np.ceil)}
    assert abs(min(every[k - 1] for k in near) / min(every) - 1) < 1e-9
    s1, s2 = rng.uniform(0.6, 1.6, 2)
    found = minimize_scalar(
        lambda f: design_variance(f, 1 - f, r1, r2, s1, s2),
        bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - a * s1 / (a * s1 + b * s2)) < 1e-5

# ---- example: round values, rough regime of a 2 nm SiO2 gate oxide ----
V0, V1, V2 = 1.5, 2.8, 3.2          # V
exponent, beta, N = 44.0, 1.3, 60
eta2 = 20.0                        # s, characteristic life at V2
oxide_nm, area_cm2 = 2.0, 1e-6
area_ratio, fail_fraction = 1e5, 1e-4
year = const.Julian_year
r1, r2 = np.log(V1 / V0), np.log(V2 / V0)
a, b = weights(r1, r2)
f_star = best_fraction(r1, r2)
n1 = min(range(1, N), key=lambda k: design_variance(k, N - k, r1, r2))
n2 = N - n1
scatter = np.pi / (beta * np.sqrt(6))
eta1 = eta2 * (V2 / V1)**exponent
eta0 = eta2 * (V2 / V0)**exponent
z_chip = np.log(-np.log1p(-fail_fraction)) - np.log(area_ratio)
chip_life = eta0 * np.exp(z_chip / beta)
sd_ls = scatter * np.sqrt(design_variance(n1, n2, r1, r2))
sd_exponent = scatter * np.sqrt(1 / n1 + 1 / n2) / (r2 - r1)


def ml_variance(k1, k2, z):
    shape_part = 6 * (z - (1 - EULER))**2 / (np.pi**2 * (k1 + k2))
    return (a**2 / k1 + b**2 / k2 + shape_part) / beta**2


# ---- Fisher information integrated from the Weibull scores ----
def expectation(func):
    g = lambda w: func(w) * np.exp(-w)
    return quad(g, 0, 1, epsabs=1e-11)[0] + quad(g, 1, 60, epsabs=1e-11)[0]


loc_score = lambda w: w - 1
scale_score = lambda w: (w - 1) * np.log(w) - 1
i_ll = expectation(lambda w: loc_score(w)**2)
i_ls = expectation(lambda w: loc_score(w) * scale_score(w))
i_ss = expectation(lambda w: scale_score(w)**2)
for k1, k2 in ((n1, n2), (12, 48)):
    for z in (0.0, z_chip):
        info = np.zeros((3, 3))
        for k, r in ((k1, r1), (k2, r2)):
            info += k * beta**2 * np.array([
                [i_ll, i_ll * r, i_ls],
                [i_ll * r, i_ll * r * r, i_ls * r],
                [i_ls, i_ls * r, i_ss]])
        grad = np.array([1.0, 0.0, z])
        direct = grad @ np.linalg.inv(info) @ grad
        assert abs(direct / ml_variance(k1, k2, z) - 1) < 1e-6


# ---- simulated breakdown data ----
def simulate(k1, k2, runs):
    logs = []
    for k, eta in ((k1, eta1), (k2, eta2)):
        logs.append(np.log(eta) + np.log(rng.standard_exponential((runs, k)))
                    / beta)
    return logs


def likelihood_fit(logs):
    """Common-shape Weibull fit; returns ln(eta) at V0 and the shape."""
    total = sum(y.shape[1] for y in logs)
    means = [y.mean(axis=1) for y in logs]
    devs = [y - m[:, None] for y, m in zip(logs, means)]
    shape = np.full(logs[0].shape[0], beta)
    for _ in range(9):
        g, slope = 1 / shape, -1 / shape**2
        for u in devs:
            e = np.exp(shape[:, None] * u)
            s0 = e.sum(axis=1)
            e *= u
            m1 = e.sum(axis=1) / s0
            e *= u
            m2 = e.sum(axis=1) / s0
            part = u.shape[1] / total
            g = g - part * m1
            slope = slope - part * (m2 - m1**2)
        shape = shape - g / slope
    assert np.all(shape > 0) and np.max(np.abs(g)) < 1e-8
    log_eta = [m + np.log(np.exp(shape[:, None] * u).mean(axis=1)) / shape
               for m, u in zip(means, devs)]
    return extrapolate(log_eta[0], log_eta[1], r1, r2, 0.0), shape


# sampling error of a variance from 5000 runs is about 2 %
for k1 in (round(600 * f_star), 120):
    y0, shape = likelihood_fit(simulate(k1, 600 - k1, 5000))
    for z in (0.0, z_chip):
        ratio = np.var(y0 + z / shape) / ml_variance(k1, 600 - k1, z)
        assert abs(ratio - 1) < 0.10, ratio

logs = simulate(n1, n2, 20000)
ls_runs = extrapolate(logs[0].mean(axis=1), logs[1].mean(axis=1), r1, r2, 0.0)
sd_ls_mc = np.std(ls_runs)
assert abs(sd_ls_mc / sd_ls - 1) < 0.03
assert abs(np.mean(ls_runs) + EULER / beta - np.log(eta0)) < 0.06
y0, shape = likelihood_fit(logs)
sd_ml_mc = np.std(y0)
chip_runs = y0 + z_chip / shape
sd_chip_mc = np.std(chip_runs)
bias_chip_mc = np.mean(chip_runs) - np.log(chip_life)

# ---- size of neglected effects ----
# exponential voltage law through the same two stress lifetimes
log_exp_law = extrapolate(np.log(eta1), np.log(eta2), V1, V2, V0)
law_gap = np.log(eta0) - log_exp_law
f_exp_law = (V2 - V0) / (V1 + V2 - 2 * V0)
assert law_gap > sd_ls

# scatter 20 % larger at V2
var_used = design_variance(f_star, 1 - f_star, r1, r2, 1.0, 1.2)
f_unequal = a / (a + 1.2 * b)
var_best = design_variance(f_unequal, 1 - f_unequal, r1, r2, 1.0, 1.2)
unequal_loss = var_used / var_best - 1

# tunnelling current: WKB barrier, free-electron emitter at zero temperature
barrier_eV, mass_ratio = 3.1, 0.4
q, hbar, m_e = const.e, const.hbar, const.m_e


def tunnel_density(volts, thick_nm):
    """Current density in A/cm2."""
    depth = np.linspace(0, 2.5, 251)[:, None]        # eV below Fermi level
    x = np.linspace(0, 1, 3001)[None, :]
    height = np.clip(barrier_eV + depth - volts * x, 0, None) * q
    action = 2 * trapezoid(np.sqrt(2 * mass_ratio * m_e * height), x[0],
                           axis=1) * thick_nm * 1e-9 / hbar
    w = depth[:, 0] * q
    return q * m_e / (2 * np.pi**2 * hbar**3) * trapezoid(
        w * np.exp(-action), w) * 1e-4


field = 1.6e9                                        # V/m, thick-film check
phi = barrier_eV * q
fn_law = (q**3 * field**2 / (16 * np.pi**2 * hbar * phi * mass_ratio)
          * np.exp(-4 * np.sqrt(2 * mass_ratio * m_e) * phi**1.5
                   / (3 * hbar * q * field))) * 1e-4
# the closed law drops a term of relative size about 7 % at this field
assert abs(tunnel_density(8.0, 5.0) / fn_law - 1) < 0.12
series_ohm = 100.0
J1, J2 = tunnel_density(V1, oxide_nm), tunnel_density(V2, oxide_nm)
drop1, drop2 = J1 * area_cm2 * series_ohm, J2 * area_cm2 * series_ohm
ir_bias = extrapolate(-exponent * np.log(1 - drop1 / V1),
                      -exponent * np.log(1 - drop2 / V2), r1, r2, 0.0)

# use at 105 C instead of the stress temperature 125 C
activation_eV = 0.6
kB = const.k / const.e
temp_factor = np.exp(activation_eV / kB * (1 / 378.15 - 1 / 398.15))

# time by which all n1 devices have failed, with probability one half
last_time = eta1 * (-np.log(1 - 0.5**(1 / n1)))**(1 / beta)


def lower_stress(v):
    r = np.log(v / V0)
    aa, bb = weights(r, r2)
    return (aa + bb)**2, best_fraction(r, r2), eta2 * (V2 / v)**exponent


lev27, frac27, time27 = lower_stress(2.7)
lev20, frac20, time20 = lower_stress(2.0)
equal_penalty = design_variance(30, 30, r1, r2) / design_variance(
    n1, n2, r1, r2) - 1
poor_penalty = design_variance(12, 48, r1, r2) / design_variance(
    n1, n2, r1, r2) - 1

print(f"V0, V1, V2 = {V0}, {V1}, {V2} V; oxide {oxide_nm} nm")
print(f"exponent {exponent:.0f}, Weibull shape {beta}, devices {N}")
print(f"nominal fields V/d: {V1/oxide_nm*10:.1f}, {V2/oxide_nm*10:.1f} MV/cm")
print(f"r1 = {r1:.4f}, r2 = {r2:.4f}")
print(f"weights a = {a:.3f}, b = {b:.3f}, a+b = {a+b:.3f}")
print(f"optimal ratio n1/n2 = {r2/r1:.4f}, fraction f* = {f_star:.4f}")
print(f"real optimum n1 = {N*f_star:.2f}; integers {n1} and {n2}")
print(f"variance excess of 30/30 split: {100*equal_penalty:.2f} %")
print(f"variance excess of 12/48 split: {100*poor_penalty:.1f} %")
print(f"scatter s of ln t, one device: {scatter:.4f}")
print(f"characteristic life at V2: {eta2:.1f} s, at V1: {eta1:.0f} s")
print(f"characteristic life at V0, test area: {eta0/year:.3g} years")
print(f"least-squares sd of ln t at V0: {sd_ls:.3f}")
print(f"  same, simulated: {sd_ls_mc:.3f}")
print(f"  as a factor in lifetime: {np.exp(sd_ls):.2f}")
print(f"sd of fitted exponent: {sd_exponent:.2f}")
print(f"ML sd of ln eta at V0, large-sample: "
      f"{np.sqrt(ml_variance(n1, n2, 0)):.3f}")
print(f"  same, simulated with {N} devices: {sd_ml_mc:.3f}")
print(f"chip/test area {area_ratio:.0e}, failed fraction {fail_fraction:.0e}")
print(f"z for chip quantile: {z_chip:.3f}")
print(f"chip lifetime at V0: {chip_life/year:.1f} years")
print(f"ML sd of ln chip life, large-sample: "
      f"{np.sqrt(ml_variance(n1, n2, z_chip)):.3f}")
print(f"  same, simulated: {sd_chip_mc:.3f}; bias {bias_chip_mc:+.3f}")
shape_var = 6 * (z_chip - 1 + EULER)**2 / (np.pi**2 * N * beta**2)
print(f"  share of variance from shape: "
      f"{100*shape_var/ml_variance(n1, n2, z_chip):.1f} %")
print(f"V1 = 2.7 V: variance x {lev27/(a+b)**2:.3f}, f* = {frac27:.4f}")
print(f"  characteristic test time x {time27/eta1:.2f}")
print(f"V1 = 2.0 V: f* = {frac20:.4f}, equal-split excess {100/lev20:.1f} %")
print(f"  characteristic test time {time20/year:.0f} years")
print(f"median time of last failure at V1: {last_time/3600:.2f} h")
print(f"exponential law: ln life at V0 lower by {law_gap:.2f}")
print(f"  that is {law_gap/np.log(10):.2f} decades; its f* = {f_exp_law:.4f}")
print(f"scatter 20 % larger at V2: best f = {f_unequal:.4f}")
print(f"  variance excess of using f*: {100*unequal_loss:.2f} %")
print(f"WKB barrier {barrier_eV} eV, oxide mass {mass_ratio} m")
print(f"tunnel current at V1, V2: {J1:.0f}, {J2:.0f} A/cm2")
print(f"test area {area_cm2:.0e} cm2, series resistance {series_ohm:.0f} ohm")
print(f"voltage lost at V1, V2: {1e3*drop1:.1f}, {1e3*drop2:.1f} mV")
print(f"  resulting bias of ln life at V0: {ir_bias:+.3f}")
print(f"use at 105 C, stress at 125 C, {activation_eV} eV: "
      f"life x {temp_factor:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
V0, V1, V2 = 1.5, 2.8, 3.2 V; oxide 2.0 nm
exponent 44, Weibull shape 1.3, devices 60
nominal fields V/d: 14.0, 16.0 MV/cm
r1 = 0.6242, r2 = 0.7577
weights a = 5.674, b = 4.674, a+b = 10.348
optimal ratio n1/n2 = 1.2139, fraction f* = 0.5483
real optimum n1 = 32.90; integers 33 and 27
variance excess of 30/30 split: 0.93 %
variance excess of 12/48 split: 75.8 %
scatter s of ln t, one device: 0.9866
characteristic life at V2: 20.0 s, at V1: 7123 s
characteristic life at V0, test area: 1.91e+08 years
least-squares sd of ln t at V0: 1.318
  same, simulated: 1.312
  as a factor in lifetime: 3.74
sd of fitted exponent: 1.92
ML sd of ln eta at V0, large-sample: 1.028
  same, simulated with 60 devices: 1.038
chip/test area 1e+05, failed fraction 1e-04
z for chip quantile: -20.723
chip lifetime at V0: 22.8 years
ML sd of ln chip life, large-sample: 1.933
  same, simulated: 1.952; bias +0.371
  share of variance from shape: 71.7 %
V1 = 2.7 V: variance x 0.586, f* = 0.5631
  characteristic test time x 4.95
V1 = 2.0 V: f* = 0.7248, equal-split excess 20.2 %
  characteristic test time 607 years
median time of last failure at V1: 5.61 h
exponential law: ln life at V0 lower by 8.37
  that is 3.63 decades; its f* = 0.5667
scatter 20 % larger at V2: best f = 0.5029
  variance excess of using f*: 0.83 %
WKB barrier 3.1 eV, oxide mass 0.4 m
tunnel current at V1, V2: 52, 174 A/cm2
test area 1e-06 cm2, series resistance 100 ohm
voltage lost at V1, V2: 5.2, 17.4 mV
  resulting bias of ln life at V0: -0.654
use at 105 C, stress at 125 C, 0.6 eV: life x 2.52
ALL CHECKS PASSED
```
